# Does a zero permanent dipole forbid silane's pure rotational spectrum?: a numerical check

```python
"""Rotation-induced dipole and pure rotational lines of a tetrahedral XH4 model.

Result under test: in body axes mu_z = Theta*(Jx*Jy + Jy*Jx), and cyclically, with
  Theta = sqrt(3)/32 * (q/f_bend - 2*p/f_stretch)/(m*r0**3)      (atomic units)
and the strength of J -> J+1, summed over all states and lab components, is
  S = (2/35)*Theta**2*J*(J+2)*(2J-1)*(2J+1)*(2J+3)*(2J+5).
m: outer mass, r0: bond length, q: outer charge, p: bond-stretch dipole derivative,
J: angular momentum in hbar, f_bend: force constant for r0 times the angle change.
Parameters are round values in the rough regime of silane, not measured results.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from sympy.physics.wigner import clebsch_gordan

# Unit conversions to and from atomic units
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
nm = 1e-9 / bohr
newton_per_m = bohr**2 / hartree
dalton = const.atomic_mass / const.m_e
to_cm = hartree / (const.h * const.c * 100)
to_debye = const.e * bohr * const.c / 1e-21

# Model parameters
r0 = 0.148 * nm
m_outer, m_centre = 1.008 * dalton, 28.0 * dalton
f_stretch, f_bend = 280 * newton_per_m, 20 * newton_per_m
f_cross = 5 * newton_per_m
q, p = -0.20, -0.30
temperature, pressure_torr, path_m = 300.0, 100.0, 10.0
morse_per_nm, polarizability_nm3, contact_nm = 15.0, 0.005, 0.40

vertices = np.array([[1, 1, 1], [-1, -1, 1], [1, -1, -1], [-1, 1, -1]])
units = vertices / np.sqrt(3)
x_eq = np.vstack([np.zeros(3), r0 * units]).ravel()
masses = np.array([m_centre] + [m_outer] * 4)
pairs = list(itertools.combinations(range(4), 2))
TINY = 1e-30


def bonds(x):
    xyz = x.reshape(5, 3)
    vectors = xyz[1:] - xyz[0]
    return vectors, np.sqrt((vectors * vectors).sum(axis=1))


def angle_from_cosine(c):
    """Arc cosine with its exact first-order imaginary part, for complex steps."""
    return np.arccos(c.real) - 1j * c.imag / np.sqrt(1 - c.real**2)


def potential(x, cross=0.0):
    b, length = bonds(x)
    dr = length - r0
    energy = 0.5 * f_stretch * (dr * dr).sum()
    for i, j in pairs:
        cosine = complex((b[i] * b[j]).sum() / (length[i] * length[j]))
        arc = r0 * (angle_from_cosine(cosine) - np.arccos(-1 / 3))
        energy = energy + 0.5 * f_bend * arc**2 + cross * (dr[i] + dr[j]) * arc
    return energy


def dipole(x):
    b, length = bonds(x)
    charge = q + (p - q) * (length - r0) / r0
    return (charge[:, None] * b).sum(axis=0)


def inertia(x):
    xyz = x.reshape(5, 3)
    xyz = xyz - (masses[:, None] * xyz).sum(axis=0) / masses.sum()
    return (masses * (xyz * xyz).sum(axis=1)).sum() * np.eye(3) - np.einsum(
        "i,ia,ib->ab", masses, xyz, xyz)


def gradient(function, x):
    return np.array([function(x + 1j * TINY * e).imag / TINY for e in np.eye(len(x))])


I0 = inertia(x_eq)[0, 0]
B = 1 / (2 * I0)


def mode_analysis(cross=0.0):
    """Normal modes, their inertia and dipole derivatives, and Theta as a mode sum."""
    step = 1e-4
    energy = lambda x: potential(x, cross)
    hessian = np.array([(gradient(energy, x_eq + step * e)
                         - gradient(energy, x_eq - step * e)) / (2 * step)
                        for e in np.eye(15)])
    root_mass = np.sqrt(np.repeat(masses, 3))
    values, vectors = np.linalg.eigh((hessian + hessian.T) / 2
                                     / np.outer(root_mass, root_mass))
    modes = vectors[:, 6:] / root_mass[:, None]
    d_inertia = np.array([inertia(x_eq + 1j * TINY * v).imag / TINY for v in modes.T])
    d_dipole = np.array([dipole(x_eq + 1j * TINY * v).imag / TINY for v in modes.T])
    theta_sum = 0.5 * (d_dipole[:, 2] * d_inertia[:, 0, 1] / values[6:]).sum() / I0**2
    return values[6:], modes, d_inertia, d_dipole, theta_sum


omega2, modes, d_inertia, d_dipole, theta_modes = mode_analysis()
omega = np.sqrt(omega2)
prefactor = np.sqrt(3) / 32 / (m_outer * r0**3)
theta_bend, theta_stretch = prefactor * q / f_bend, -prefactor * 2 * p / f_stretch
theta = theta_bend + theta_stretch
assert np.isclose(theta, theta_modes, rtol=1e-5)
assert np.isclose(I0, 8 / 3 * m_outer * r0**2, rtol=1e-12)


def rotating_equilibrium(J):
    """Full nonlinear minimum at fixed J, without overall rotation of the frame."""
    def energy(Q):
        x = x_eq + modes @ Q
        return potential(x) + 0.5 * (J @ np.linalg.inv(inertia(x)) @ J)
    Q = np.zeros(9)
    for _ in range(60):
        Q = Q - gradient(energy, Q) / omega2
    return dipole(x_eq + modes @ Q), float(np.real(energy(Q)))


errors = []
for scale in (1.0, 0.1):
    J = scale * np.array([1.0, 2.0, 3.0])
    expected = 2 * theta * np.array([J[1] * J[2], J[2] * J[0], J[0] * J[1]])
    errors.append(np.linalg.norm(rotating_equilibrium(J)[0] - expected)
                  / np.linalg.norm(expected))
assert errors[0] < 5e-3 and errors[1] < 0.02 * errors[0]


def quartic_energy(direction):
    n = np.array(direction) / np.linalg.norm(direction)
    force = 0.5 * np.einsum("a,kab,b->k", n, d_inertia, n) / I0**2
    return 0.5 * (force**2 / omega2).sum()


J = np.sqrt(2) * np.array([1.0, 1.0, 0.0])
lowering = J @ J / (2 * I0) - rotating_equilibrium(J)[1]
assert np.isclose(lowering, quartic_energy([1, 1, 0]) * (J @ J)**2, rtol=1e-2)
D = 0.4 * quartic_energy([1, 0, 0]) + 0.6 * quartic_energy([1, 1, 1])
anisotropy = abs(quartic_energy([1, 0, 0]) - quartic_energy([1, 1, 1]))

# Symmetry counts: polar dipole against one or two factors of axial J
octahedral = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        octahedral.append(np.diag(signs) @ np.eye(3)[list(order)])
corner_set = {tuple(v) for v in vertices}
tetrahedral = [R for R in octahedral
               if {tuple(np.rint(R @ v).astype(int)) for v in vertices} == corner_set]


def quadratic_count(group):
    return np.mean([np.trace(R) * (np.trace(R)**2 + np.trace(R @ R)) / 2 for R in group])


linear_count = np.mean([np.linalg.det(R) * np.trace(R)**2 for R in tetrahedral])
assert len(tetrahedral) == 24 and len(octahedral) == 48
assert np.isclose(quadratic_count(tetrahedral), 1)
assert np.isclose(quadratic_count(octahedral), 0) and np.isclose(linear_count, 0)


# Quantum line strengths in the space of the body projection K
def angular(J):
    K = np.arange(-J, J + 1)
    raising = np.diag(np.sqrt(J * (J + 1) - K[:-1] * (K[:-1] + 1.0)), -1)
    return [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(K).astype(float)]


def products(J):
    a = angular(J)
    return [a[i] @ a[j] + a[j] @ a[i] for i, j in ((1, 2), (2, 0), (0, 1))]


def direction_cosines(J, J2):
    spherical = {}
    for component in (-1, 0, 1):
        matrix = np.zeros((2 * J2 + 1, 2 * J + 1))
        for K in range(-J, J + 1):
            K2 = K + component
            if abs(K2) <= J2:
                matrix[K2 + J2, K + J] = np.sqrt(2 * J + 1) * float(
                    clebsch_gordan(J, 1, J2, K, component, K2))
        spherical[component] = matrix
    return [(spherical[-1] - spherical[1]) / np.sqrt(2),
            1j * (spherical[-1] + spherical[1]) / np.sqrt(2), spherical[0]]


def transition(J, J2):
    """Dipole matrix for Theta = 1, with the lab projections already summed."""
    return sum(c @ a for c, a in zip(direction_cosines(J, J2), products(J)))


def strength(J, J2):
    return (abs(transition(J, J2))**2).sum()


def strength_formula(J):
    return 2 / 35 * J * (J + 2) * (2*J - 1) * (2*J + 1) * (2*J + 3) * (2*J + 5)


assert strength(0, 1) < 1e-12 and strength(1, 1) < 1e-12 and strength(2, 2) > 1
for J in range(1, 7):
    assert np.isclose(strength(J, J + 1), strength_formula(J), rtol=1e-10)
    total = sum(strength(J, J2) for J2 in (J - 1, J, J + 1))
    assert np.isclose(total, (2*J + 1) * sum(np.trace(a @ a) for a in products(J)).real)
c, a, a2 = direction_cosines(3, 4), angular(3), angular(4)
assert np.allclose(a2[0] @ c[1] - c[1] @ a[0], 1j * c[2])
T34 = transition(3, 4)
assert np.allclose(T34, sum(b @ d for b, d in zip(products(4), c)))
quarter = [expm(-0.5j * np.pi * angular(J)[2]) for J in (3, 4)]
assert np.allclose(quarter[1] @ T34 @ quarter[0].conj().T, -T34)
classical_scale = 41**2 * (20 * 21)**2
assert np.isclose(strength(20, 20) / classical_scale, 12 / 35, rtol=0.03)
assert np.isclose(strength(20, 21) / (41 * 43 * 21**4), 8 / 35, rtol=0.03)


# Proton spin weights from the twelve proper rotations
def spin_operator(J):
    a = angular(J)
    total = 16 * np.eye(2 * J + 1, dtype=complex)
    for component in a:
        total += 4 * expm(-1j * np.pi * component)
    for axis in units:
        generator = sum(n * component for n, component in zip(axis, a))
        for sign in (-1, 1):
            total += 4 * expm(-2j * np.pi / 3 * sign * generator)
    return total / 12


def spin_ratio(J):
    T = transition(J, J + 1)
    return np.trace(T @ spin_operator(J) @ T.conj().T).real / strength_formula(J)


# Thermal intensities
levels = np.arange(0, 81)
kT = const.k * temperature / hartree
boltzmann = np.exp(-B * levels * (levels + 1) / kT)
partition = ((2 * levels + 1)**2 * boltzmann).sum()
character = lambda phi: np.sin((2 * levels + 1) * phi / 2) / np.sin(phi / 2)
spin_count = (16 * (2*levels + 1) + 32 * character(2*np.pi/3) + 12 * character(np.pi)) / 12
spin_partition = ((2 * levels + 1) * spin_count * boltzmann).sum()
assert np.isclose(spin_partition / partition, 4 / 3, rtol=1e-3)
line_cm = 2 * B * (levels + 1) * to_cm
dipole_SI = const.e * bohr
area_factor = 2 * np.pi**2 / (3 * const.epsilon_0 * const.h * const.c)
area_factor *= dipole_SI**2 * 1e4  # line in 1/cm, result in cm per molecule
areas = (area_factor * line_cm * theta**2 * strength_formula(levels.astype(float))
         * (1 - np.exp(-line_cm / to_cm / kT)) * boltzmann / partition)
band_formula = area_factor * 12 * theta**2 * (kT * to_cm)**2 / (B * to_cm)
assert np.isclose(areas.sum(), band_formula, rtol=0.03)
peak = int(np.argmax(areas))
ratio_first, ratio_peak = spin_ratio(1), spin_ratio(peak)
assert np.isclose(ratio_first, 1.0) and np.isclose(ratio_peak, 4 / 3, rtol=0.05)
area_first = areas[1] * ratio_first * partition / spin_partition
area_peak = areas[peak] * ratio_peak * partition / spin_partition
density_cm3 = pressure_torr * const.torr / (const.k * temperature) * 1e-6
depth_area = density_cm3 * area_peak * path_m * 100

mean_square = sum((2 * J + 1) * boltzmann[J]
                  * sum(np.trace(b @ b) for b in products(J)).real
                  for J in range(61)) * theta**2 / partition
assert np.isclose(mean_square, 3 * theta**2 * (kT / B)**2, rtol=0.03)

# Sizes of neglected effects
J_peak = np.sqrt(peak * (peak + 1))
mu_peak = rotating_equilibrium(J_peak * np.array([1, 1, 0]) / np.sqrt(2))[0][2]
higher_order = mu_peak / (theta * J_peak**2) - 1
coupling_change = mode_analysis(f_cross)[4] / theta - 1
stretch_parts = np.array([bonds(x_eq + 1j * TINY * v)[1][0].imag / TINY for v in modes.T])
square_stretch = (stretch_parts**2 / (2 * omega)).sum()
bond_shift = 1.5 * morse_per_nm / nm * square_stretch
excited_fraction = 1 - np.prod(1 - np.exp(-omega / kT))

cos_nodes, cos_weights = np.polynomial.legendre.leggauss(16)
phi = 2 * np.pi * np.arange(32) / 32
sphere = np.array([[np.sqrt(1 - z*z) * np.cos(f), np.sqrt(1 - z*z) * np.sin(f), z]
                   for z in cos_nodes for f in phi])
sphere_weights = np.repeat(cos_weights / 2, 32) / 32
charges = np.array([-4 * q] + [q] * 4)


def mean_square_field(R):
    separation = R * sphere[:, None, :] - x_eq.reshape(5, 3)[None, :, :]
    distance = np.linalg.norm(separation, axis=2)
    field = (charges[None, :, None] * separation / distance[:, :, None]**3).sum(axis=1)
    return sphere_weights @ (field**2).sum(axis=1)


R_test = 30 * r0
assert np.isclose(mean_square_field(R_test), 320 / 9 * q**2 * r0**6 / R_test**10, rtol=0.01)
field_integral = quad(lambda R: 4 * np.pi * R**2 * mean_square_field(R),
                      contact_nm * nm, 10 * contact_nm * nm, epsabs=0, epsrel=1e-7)[0]
density_au = density_cm3 * 1e6 * bohr**3
collision_square = density_au * (polarizability_nm3 * nm**3)**2 * field_integral

active = omega[np.linalg.norm(d_dipole, axis=1) > 1e-3 * abs(d_dipole).max()] * to_cm
print(f"Bond length: {r0/nm:.3f} nm")
print(f"Outer and central masses: {m_outer/dalton:.3f}, {m_centre/dalton:.1f} u")
print(f"Stretch and bend force constants: {f_stretch/newton_per_m:.0f}, "
      f"{f_bend/newton_per_m:.0f} N/m")
print(f"Outer charge q and stretch derivative p: {q:.2f}, {p:.2f} e")
print(f"Temperature: {temperature:.0f} K")
print(f"Pressure: {pressure_torr:.0f} Torr")
print(f"Path: {path_m:.0f} m")
print(f"Dipole-active bend and stretch: {active.min():.0f}, {active.max():.0f} cm^-1")
print(f"Rotational constant B: {B*to_cm:.4f} cm^-1")
print(f"Theta, bend part: {theta_bend*to_debye:.3e} D")
print(f"Theta, stretch part: {theta_stretch*to_debye:.3e} D")
print(f"Theta, total: {theta*to_debye:.3e} D = {theta:.3e} e*bohr")
print(f"Theta, normal-mode sum: {theta_modes*to_debye:.3e} D")
print(f"Full-minimum error at |J|=sqrt(14): {errors[0]:.2e}; at one tenth: {errors[1]:.2e}")
print(f"Quadratic dipole terms, Td and Oh: {quadratic_count(tetrahedral):.0f}, "
      f"{abs(quadratic_count(octahedral)):.0f}")
print(f"Strength/Theta^2, J=0->1 and 1->2: {strength(0, 1):.1f}, {strength(1, 2):.1f}")
print(f"RMS thermal distortion dipole: {np.sqrt(mean_square)*to_debye:.3e} D")
print(f"First allowed line with a change of J, J=1->2: {line_cm[1]:.2f} cm^-1")
print(f"Its area with spin weights: {area_first:.3e} cm/molecule")
print(f"Strongest line for equal spin weights, lower J: {peak}")
print(f"Its rigid-rotor position: {line_cm[peak]:.2f} cm^-1 = "
      f"{line_cm[peak]*100*const.c/1e12:.3f} THz")
print(f"Its area with spin weights: {area_peak:.3e} cm/molecule")
print(f"Band area, line sum: {areas.sum():.3e} cm/molecule")
print(f"Band area, high-temperature formula: {band_formula:.3e} cm/molecule")
print(f"Gas number density: {density_cm3:.3e} cm^-3")
print(f"Optical-depth area of strongest line: {depth_area:.3e} cm^-1")
print(f"Optical depth averaged over spacing 2B: {depth_area/(2*B*to_cm):.3e}")
print(f"Spin weight per state, first and strongest line: {ratio_first:.4f}, {ratio_peak:.4f}")
print(f"Assumed stretch-bend coupling: {f_cross/newton_per_m:.0f} N/m")
print(f"Change of Theta from this coupling: {100*coupling_change:.1f} %")
print(f"Assumed Morse parameter: {morse_per_nm:.0f} nm^-1")
print(f"Zero-point mean bond shift: {bond_shift/nm:.5f} nm")
print(f"Change of Theta from r0^-3 alone: {100*((1+bond_shift/r0)**-3-1):.1f} %")
print(f"Higher-order dipole change at strongest line: {100*higher_order:.2f} %")
print(f"Centrifugal constant D: {D*to_cm:.3e} cm^-1")
print(f"Isotropic part of centrifugal shift of strongest line: {-4*D*to_cm*(peak+1)**3:.3f} cm^-1")
print(f"Tetrahedral spread of strongest line, only for a fixed body direction of J: "
      f"{4*anisotropy*to_cm*(peak+1)**3:.3f} cm^-1")
print(f"Molecules in excited vibrations: {100*excited_fraction:.2f} %")
print(f"Assumed polarizability volume: {polarizability_nm3:.4f} nm^3")
print(f"Assumed contact distance: {contact_nm:.2f} nm")
print(f"RMS collision-induced dipole: {np.sqrt(collision_square)*to_debye:.3e} D")
print(f"Collision/distortion mean-square ratio: {collision_square/mean_square:.3f}")
print(f"The same ratio at 760 Torr: {collision_square/mean_square*760/pressure_torr:.3f}")
print("OK")
```

Output:

```
Bond length: 0.148 nm
Outer and central masses: 1.008, 28.0 u
Stretch and bend force constants: 280, 20 N/m
Outer charge q and stretch derivative p: -0.20, -0.30 e
Temperature: 300 K
Pressure: 100 Torr
Path: 10 m
Dipole-active bend and stretch: 857, 2224 cm^-1
Rotational constant B: 2.8631 cm^-1
Theta, bend part: -5.328e-05 D
Theta, stretch part: 1.142e-05 D
Theta, total: -4.187e-05 D = -1.647e-05 e*bohr
Theta, normal-mode sum: -4.187e-05 D
Full-minimum error at |J|=sqrt(14): 4.10e-04; at one tenth: 4.10e-06
Quadratic dipole terms, Td and Oh: 1, 0
Strength/Theta^2, J=0->1 and 1->2: 0.0, 18.0
RMS thermal distortion dipole: 5.263e-03 D
First allowed line with a change of J, J=1->2: 11.45 cm^-1
Its area with spin weights: 5.306e-30 cm/molecule
Strongest line for equal spin weights, lower J: 16
Its rigid-rotor position: 97.35 cm^-1 = 2.918 THz
Its area with spin weights: 1.254e-23 cm/molecule
Band area, line sum: 1.320e-22 cm/molecule
Band area, high-temperature formula: 1.329e-22 cm/molecule
Gas number density: 3.219e+18 cm^-3
Optical-depth area of strongest line: 4.038e-02 cm^-1
Optical depth averaged over spacing 2B: 7.052e-03
Spin weight per state, first and strongest line: 1.0000, 1.3406
Assumed stretch-bend coupling: 5 N/m
Change of Theta from this coupling: -0.7 %
Assumed Morse parameter: 15 nm^-1
Zero-point mean bond shift: 0.00176 nm
Change of Theta from r0^-3 alone: -3.5 %
Higher-order dipole change at strongest line: -0.51 %
Centrifugal constant D: 3.761e-05 cm^-1
Isotropic part of centrifugal shift of strongest line: -0.739 cm^-1
Tetrahedral spread of strongest line, only for a fixed body direction of J: 0.217 cm^-1
Molecules in excited vibrations: 6.38 %
Assumed polarizability volume: 0.0050 nm^3
Assumed contact distance: 0.40 nm
RMS collision-induced dipole: 1.799e-03 D
Collision/distortion mean-square ratio: 0.117
The same ratio at 760 Torr: 0.888
OK
```
